\section*{Why mapping wide-gap interface traps takes n-type and p-type capacitors}

\section{One trap, two time scales}

Take an interface trap 0.5 eV above the valence edge of a semiconductor with a gap of 3.3 eV, at 300 K. When empty, it emits a hole to the valence band in about 0.9 ms. To give up an electron to the conduction band it needs about $3\times10^{36}$ s. A p-type metal--oxide--semiconductor (MOS) capacitor, which has holes at its interface, can measure this trap. An n-type capacitor in the dark cannot: the trap stays full at every gate voltage, so its charge is constant. That charge is zero if the full trap is neutral, and otherwise indistinguishable from fixed charge.

The need for two samples is conditional. It holds in the dark, at moderate temperature, and without a junction, light or leakage that supplies minority carriers. Even then the two samples together leave the middle of a wide gap unmapped.

\section{Exchange rates}

Let $E$ be the trap energy, $x=E_c-E$ its depth below the conduction edge and $y=E-E_v$ its height above the valence edge, so that $x+y=E_g$. The trap holds an electron with probability $f$. The carrier densities at the interface are $n$ and $p$, the capture cross-sections $\sigma_n,\sigma_p$, and the mean thermal speeds $v_n,v_p$. Carriers are non-degenerate, trap degeneracy is one, and the cross-sections do not depend on energy. An empty trap gains an electron from either band, and a full one loses it to either band:
\begin{equation}
\frac{df}{dt}=(\sigma_n v_n n+e_p)(1-f)-(e_n+\sigma_p v_p p)f .
\label{rate}
\end{equation}
Here $e_n$ is electron emission to the conduction band. Hole emission, $e_p$, is the capture of a valence electron by an empty trap.

In equilibrium each process balances its own reverse. For the conduction band, $e_nf=\sigma_nv_nn(1-f)$. Fermi statistics give $(1-f)/f=e^{(E-E_F)/kT}$, and $n=N_ce^{-(E_c-E_F)/kT}$. In the product the Fermi level $E_F$ cancels:
\begin{equation}
e_n=\nu_ne^{-x/kT},\qquad \nu_n=\sigma_nv_nN_c .
\end{equation}
For the valence band, $e_p(1-f)=\sigma_pv_ppf$, with $f/(1-f)=e^{(E_F-E)/kT}$ and $p=N_ve^{-(E_F-E_v)/kT}$. Hence
\begin{equation}
e_p=\nu_pe^{-y/kT},\qquad \nu_p=\sigma_pv_pN_v .
\end{equation}
Emission does not involve the free-carrier density, so these rates also serve when the interface is depleted.

\section{What the n-type sample maps}

A trap counts as mapped if it follows a slow gate change with dwell time $t$ but not a fast signal of angular frequency $\omega$. The difference between the two capacitances then reveals it.

\subsection{Slow edge}

Accumulation fills the traps. A step into depletion then removes the free electrons, and with $p=0$ the traps in the upper part of the gap obey $df/dt=-e_nf$, so $f=e^{-e_nt}$. The condition $e_nt=1$ marks the deepest trap that responds:
\begin{equation}
x_{\rm slow}=kT\ln(\nu_nt).
\label{slow}
\end{equation}
The edge is not sharp. For a uniform trap density the emptied energy width is the integral of $1-f$. With $A=\nu_nt$ and $s=Ae^{-x/kT}$, so that $dx=-kT\,ds/s$,
\begin{align}
W&=\int_0^\infty\left(1-e^{-Ae^{-x/kT}}\right)dx
=kT\int_0^A\frac{1-e^{-s}}{s}\,ds\nonumber\\
&=kT\left[(1-e^{-A})\ln A-\int_0^Ae^{-s}\ln s\,ds\right]
\simeq kT(\ln A+\gamma).
\end{align}
The second line is integration by parts. The last step uses $A\gg1$ and $\int_0^\infty e^{-s}\ln s\,ds=-\gamma$, with $\gamma\simeq0.577$. The simple edge is thus good to about half of $kT$. If the slow change is instead a small step about $f=1/2$, capture equals emission, the relaxation rate is $2e_n$, and for the level at the Fermi energy the edge lies $kT\ln2=0.018$ eV deeper. For a uniform trap density the neighbouring levels relax at other rates, and the shift is 0.02 to 0.03 eV, depending on whether the edge is set at $1-1/e$ or at half of the full response.

\subsection{Fast edge}

Let the signal move the Fermi level, relative to the band edges at the interface, by a small $\delta E\ll kT$. Then $\delta n/n=\delta E/kT$. Write $1/\tau=\sigma_nv_nn$. The steady occupation is $f_0=(1/\tau)/(1/\tau+e_n)$, so the total relaxation rate is $1/\tau+e_n=1/(\tau f_0)$. Linearizing (\ref{rate}), without the valence-band terms, for a signal $e^{j\omega t}$ gives
\begin{equation}
j\omega\,\delta f=\frac{1-f_0}{\tau}\frac{\delta E}{kT}-\frac{\delta f}{\tau f_0}
\;\Rightarrow\;
\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\frac{\delta E}{kT}.
\end{equation}
For a uniform trap density, sum over energy using $df_0/dE=-f_0(1-f_0)/kT$:
\begin{equation}
\int\delta f\,dE=\delta E\int_0^1\frac{df_0}{1+j\omega\tau f_0}
=\delta E\,\frac{\ln(1+j\omega\tau)}{j\omega\tau}.
\end{equation}
Since $\ln(1+j\omega\tau)=\tfrac12\ln(1+\omega^2\tau^2)+j\arctan(\omega\tau)$, the in-phase part, which acts as capacitance, is $\arctan(\omega\tau)/(\omega\tau)$ of the full response. It falls to one half at $\omega\tau=a=2.331$. With the Fermi level at depth $x$, $1/\tau=\nu_ne^{-x/kT}$, and therefore
\begin{equation}
x_{\rm fast}=kT\ln\frac{a\nu_n}{\omega}.
\label{fast}
\end{equation}
Traps deeper than this mostly miss the signal. Shallower ones largely follow it and drop out of the difference.

The p-type sample gives the same expressions with $y$ and $\nu_p$. In either sample the window width is $kT\ln(\omega t/a)$, independent of the cross-section, which sets the window's position.

\section{Why the other edge stays hidden}

\subsection{A trap without holes}

In the n-type sample with $p=0$, the steady state of (\ref{rate}) has
\begin{equation}
1-f=\frac{e_n}{\sigma_nv_nn+e_n+e_p}\le\frac{e_n}{e_n+e_p}.
\end{equation}
For the trap 0.5 eV above $E_v$ this bound is $3\times10^{-40}$. Electron emission across 2.8 eV is hopelessly slow, and an emptied trap would be refilled from the valence band in about a millisecond.

Endless waiting would not help if holes were kept away. Traps would empty down to the depth $x^*$ where $e_n=e_p$:
\begin{equation}
\nu_ne^{-x^*/kT}=\nu_pe^{-(E_g-x^*)/kT}
\;\Rightarrow\;
x^*=\frac{E_g}{2}+\frac{kT}{2}\ln\frac{\nu_n}{\nu_p},
\end{equation}
which is 1.62 eV in the example, close to midgap.

\subsection{The same trap with holes}

Now supply holes. For traps in the lower part of the gap, $e_n$ and electron capture are negligible, and
\begin{equation}
f=\frac{e_p}{e_p+\sigma_pv_pp}=\frac{1}{1+re^{y/kT}},\qquad r=\frac{p}{N_v}.
\end{equation}
The width that remains filled is
\begin{equation}
\int_0^\infty\frac{dy}{1+re^{y/kT}}
=kT\Big[-\ln(e^{-z}+r)\Big]_{z=0}^{\infty}
=kT\ln\left(1+\frac{N_v}{p}\right),
\end{equation}
with $z=y/kT$. For $p=10^{17}$ cm$^{-3}$ it is 0.14 eV. Integrating (\ref{rate}) numerically over the whole gap for 10 s, from full traps, gave an emptied width of 3.157 eV with these holes and 0.700 eV without them. Nothing else was changed, so the missing holes are what hides the lower traps.

\subsection{Why the holes do not arrive}

In deep depletion, $n=p=0$, a trap in steady state generates electron--hole pairs at the rate $e_nf=e_ne_p/(e_n+e_p)$. The product $e_ne_p$ is the same for all traps, so with $u=(x-x^*)/kT$ one may write $e_n=Re^{-u}$ and $e_p=Re^{u}$, where
\begin{equation}
R=\sqrt{\nu_n\nu_p}\,e^{-E_g/2kT}.
\end{equation}
For a uniform density $D$ of traps per area and energy, the generation rate per area is
\begin{equation}
G=DkTR\int_{-\infty}^{\infty}\frac{du}{2\cosh u}=\frac{\pi}{2}DkTR ,
\end{equation}
because $\int du/\cosh u=2\arctan e^u$ runs from 0 to $\pi$. The infinite limits are justified when the band edges lie many $kT$ from $x^*$.

The p-type window holds $DkT\ln(\omega t/a)$ traps per area. If generation continued at the rate $G$, supplying one hole for each would take
\begin{equation}
t_h=\frac{DkT\ln(\omega t/a)}{G}=\frac{2}{\pi R}\ln\frac{\omega t}{a},
\label{supply}
\end{equation}
independent of $D$. This is a lower bound for supply through the traps. Holes that collect at the interface empty the traps near midgap, which then have fewer electrons to emit, so generation slows down. The same $R$ decides whether the two samples cover the gap. From (\ref{slow}) and its p-type partner, the unmapped middle is
\begin{equation}
E_g-kT\ln(\nu_n\nu_pt^2)=-2kT\ln(Rt),
\label{blind}
\end{equation}
which is positive as long as $Rt<1$.

\section{How large: a case like 4H-SiC}

The parameters are rough values in the regime of 4H-SiC: $E_g=3.3$ eV, $\sigma_n=10^{-16}$ cm$^2$, $\sigma_p=10^{-15}$ cm$^2$, doping $10^{16}$ cm$^{-3}$ and $D=10^{12}$ cm$^{-2}$eV$^{-1}$. With $N_c=1.905\times10^{19}$ cm$^{-3}$, $N_v=2.509\times10^{19}$ cm$^{-3}$, $v_n=1.701\times10^{7}$ cm/s and $v_p=1.076\times10^{7}$ cm/s, they give $\nu_n=3.24\times10^{10}$ s$^{-1}$ and $\nu_p=2.70\times10^{11}$ s$^{-1}$. The signal is at 1 MHz ($\omega=6.28\times10^6$ s$^{-1}$), the dwell is 10 s, and $kT=0.02585$ eV. For the n-type sample,
\begin{align}
x_{\rm slow}&=0.02585\,\ln(3.24\times10^{11})=0.69\ \text{eV},\\
x_{\rm fast}&=0.02585\,\ln\frac{2.331\times3.24\times10^{10}}{6.28\times10^{6}}=0.24\ \text{eV}.
\end{align}
The p-type window runs from 0.30 to 0.74 eV above $E_v$. Between the slow edges lie 1.9 eV that neither sample reaches.

Equation (\ref{supply}) gives the lower bound $t_h=6\times10^{17}$ s. With the rate prefactors held fixed and the gap reduced to 1.1 eV, the bound is only 0.2 s, less than the dwell. In that control it no longer protects the assumption $p=0$. With $p=0$ the n-type sample would empty only down to $x^*=0.52$ eV, just short of midgap, but generated holes that stay at the interface carry the emptying past midgap within the dwell. The strict division of labour between the samples is therefore a consequence of the wide gap.

At 600 K, with the gap held at 3.3 eV, the windows become 0.56 to 1.44 eV below $E_c$ and 0.67 to 1.55 eV above $E_v$. The distance between the slow edges shrinks to 0.3 eV, while the lower bound $t_h$ falls to about 2100 s, still far above the dwell. The real gap is smaller and shrinks on heating: for 3.14 eV, roughly the value of 4H-SiC at 600 K, the distance is 0.15 eV and the bound about 460 s. In either case both samples are still needed. Equation (\ref{slow}) would put the n-type edge at midgap near 680 K, but there $e_p$ exceeds $e_n$ and can no longer be neglected.

\section{What real devices change}

Cross-sections are the weakest input: they can differ by decades between traps, and each decade moves an edge by 0.06 eV at 300 K. If the traps are attractive Coulomb centres, the depletion field lowers their emission barrier by about 0.08 eV when the band bending equals the gap, as estimated with the bulk permittivity; in deep depletion the bending can be larger, and the lowering grows as its fourth root, to about 0.14 eV at 30 V. Neither correction closes a 1.9 eV hole. The trap density in 4H-SiC is not uniform but rises towards $E_c$, which changes the edge shapes and the value of $t_h$ but not the emission rates.

Tunnelling into the oxide reaches about 2 to 4 nm in 10 s for a 2.7 eV barrier, for attempt times from $10^{-8}$ to $10^{-14}$ s and tunnelling masses from 0.3 to 0.5 electron masses, so some slow oxide traps are counted as interface traps. In p-type material, an acceptor 0.2 eV deep is only about 40\% ionized in the bulk at 300 K and a doping of $10^{16}$ cm$^{-3}$, if its degeneracy is four. This moves the bulk Fermi level by $kT\ln(1/0.40)\simeq0.02$ eV, a small correction to the conversion of gate voltage to surface potential, and leaves the emission rates unchanged.

A real device can also break the assumption that holes are absent. The bound $t_h$ concerns thermal generation through interface traps alone. The p-type window contains $10^{12}\times0.44=4.4\times10^{11}$ traps per cm$^2$. A hole current of
\begin{equation}
\frac{1.6\times10^{-19}\ \text{C}\times4.4\times10^{11}\ \text{cm}^{-2}}{10\ \text{s}}
\simeq7\ \text{nA/cm}^2
\end{equation}
from leakage, the device edge or stray light would supply one hole for each of them within the dwell. That is enough to upset the assumption $p=0$, but not to empty the window. All full traps capture holes, and those nearer midgap keep them, because they re-emit too slowly. For the uniform trap density assumed here, the unmapped middle holds about $1.9\times10^{12}$ cm$^{-2}$ such traps, and emptying most of the window as well takes about five times this current.

\section{What to do about it}

\begin{itemize}
\item Make n-type and p-type capacitors with the same oxide process, and assign each result to its own band edge. Joining the two maps assumes that the doping type does not alter the interface.
\item Do not read a small n-type signal as a low trap density throughout the gap. As long as no holes arrive, traps near $E_v$ appear there at most as a constant voltage shift.
\item To go deeper, heat the sample. At 300 K a tenfold longer dwell gains 0.06 eV, and reaching a depth of 1.6 eV, just short of $x^*$, by waiting would take $e^{1.6/0.02585}/\nu_n\simeq2\times10^{16}$ s. Keep the room-temperature data too, because heating also moves the fast edge deeper.
\item To see nearer the band edge, raise the signal frequency or cool the sample, as (\ref{fast}) shows. The useful range ends near flat band. In the n-type example at 300 K the fast edge reaches the bulk Fermi level, 0.20 eV below $E_c$, near 6 MHz. Beyond that the interface must be in accumulation, where its large capacitance increasingly masks the traps. In p-type material the acceptors themselves must also follow the signal. Deep acceptors stop doing so when the sample is too cold or the frequency too high, and the capacitance then changes for reasons other than interface traps.
\item Check for unwanted minority carriers by holding the n-type sample in deep depletion in the dark. A capacitance that drifts upward over the dwell can signal arriving holes, although slow electron emission from traps also makes it drift.
\item If one doping type is unavailable, supply the minority carriers on purpose, by light or from an adjacent junction. The trap occupation must then be found from (\ref{rate}) with the actual $n$ and $p$. While light is on, (\ref{rate}) also needs terms for carriers that the light excites directly out of or into the traps.
\end{itemize}

The program contains the remaining inputs, and its output lists the sizes of the smaller corrections.

\section*{Computed results}
\begin{verbatim}
Gap: 3.3 eV
Thermal energy at 300 K: 0.02585 eV
Cross-section, electrons: 1e-16 cm2
Cross-section, holes: 1e-15 cm2
Nc: 1.905e+19 cm^-3
Nv: 2.509e+19 cm^-3
Mean electron speed: 1.701e+07 cm/s
Mean hole speed: 1.076e+07 cm/s
nu_n: 3.24e+10 1/s
nu_p: 2.7e+11 1/s
Signal frequency: 1e+06 Hz
Slow dwell: 10 s
Half-response root a: 2.331
Simulated in-phase response at a: 0.5
n-type window below Ec: 0.243 to 0.685 eV
p-type window above Ev: 0.298 to 0.740 eV
Blind middle between slow edges: 1.875 eV
Emptied width, n-type, rate equation: 0.7001 eV
Filled width, p-type, rate equation: 0.7549 eV
Endless-wait depth below Ec, no holes: 1.623 eV
Added hole density in cause test: 1e+17 cm^-3
Emptied width with added holes: 3.157 eV
Example trap height above Ev: 0.5 eV
  its electron emission time to Ec: 3.368e+36 s
  its hole emission time to Ev: 0.0009295 s
  its largest empty share, no holes: 2.76e-40
  its capture time with added holes: 9.293e-10 s
Intrinsic density: 4.177e-09 cm^-3
Hole supply time via interface traps: 6.094e+17 s
Same, control gap of 1.1 eV: 0.2022 s
600 K n-type window: 0.557 to 1.442 eV
600 K p-type window: 0.667 to 1.552 eV
600 K hole supply time: 2106 s
Temperature for n-type slow edge at midgap: 680.4 K
Edge shift per decade of cross-section: 0.05953 eV
Edge shift for trap degeneracy 2: 0.01792 eV
Edge shift from anisotropic mass: 0.002487 eV
Boltzmann relative error at fast edge: 2.941e-05
Doping: 1e+16 cm^-3
Trap density: 1e+12 cm^-2 eV^-1
Depletion width, bending = gap: 594.8 nm
Semiconductor field, bending = gap: 0.111 MV/cm
Oxide field bound, all traps charged: 1.807 MV/cm
Coulomb-trap barrier lowering, bound: 0.08117 eV
Band-to-band tunnelling exponent: 2334
Oxide depth reached by tunnelling in dwell: 2.379 nm
Assumed bulk generation lifetime: 1e-06 s
Hole supply time via bulk: 1.78e+18 s
Assumed acceptor depth: 0.2 eV
Acceptor hole emission rate: 1.179e+08 1/s
Fast angular frequency: 6.283e+06 1/s
Ionized acceptor share in bulk: 0.404
\end{verbatim}
